# Hole emission from a 0.2 eV acceptor in SiC during switching

**The decision.** A simulation of a silicon carbide switch must treat the acceptors of the p-type body in one of two ways. Either every acceptor in the depleted layer is taken as ionized at once, or a rate equation is carried for the holes still bound. The choice depends on the emission time \(\tau\), on the switching time \(t_r\), and on how many acceptors held a hole beforehand. If the first treatment is used where the second is needed, the computed depletion layer is too thin and punch-through of the body can be missed.

## The emission rate

Count hole energies downward from the valence-band edge, so that a free hole has energy \(\varepsilon\ge 0\) and a bound hole has \(-E_A\). Take one parabolic band with density-of-states mass \(m\), nondegenerate holes, no electric field, and a capture cross-section \(\sigma\) independent of speed.

A negative acceptor captures holes at the rate \(cp\), where \(p\) is the free-hole density and \(c=\sigma\bar v\). With \(a=m/2kT\), the Maxwell average of the speed is

\[
\bar v=\frac{\int_0^\infty v^3e^{-av^2}dv}{\int_0^\infty v^2e^{-av^2}dv}
=\frac{1/(2a^2)}{\sqrt\pi/(4a^{3/2})}=\frac{2}{\sqrt{\pi a}}=\sqrt{\frac{8kT}{\pi m}} .
\]

Let \(\mu\) be the chemical potential of holes. Summing over band states, with a factor 2 for spin, gives

\[
p=N_ve^{\mu/kT},\qquad N_v=2\int\!\frac{d^3k}{(2\pi)^3}\,e^{-\hbar^2k^2/2mkT}=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.
\]

The negative acceptor has one state. The neutral one has \(g\) states, each containing one hole of energy \(-E_A\). Their densities therefore obey \(N^0/N^-=g\,e^{(\mu+E_A)/kT}\). Eliminating \(\mu\),

\[
\frac{pN^-}{N^0}=\frac{N_v}{g}e^{-E_A/kT}\equiv p_1 .
\]

Detailed balance requires emission to cancel capture in equilibrium, \(eN^0=cpN^-\), so

\[
e=cp_1=\frac{\sigma\bar vN_v}{g}\,e^{-E_A/kT},\qquad \tau=\frac1e .
\]

The rate \(e\) belongs to the neutral acceptor and the lattice. It remains valid after the free holes have been swept away, provided that the lattice is in thermal equilibrium and the field is negligible.

Take \(E_A=0.2\) eV, \(\sigma=10^{-14}\) cm², \(T=300\) K and \(m\) equal to the free-electron mass. Take \(g=4\), for two spin states in each of two valence bands whose splitting is neglected. The single mass \(m\) then stands for the combined density of states of both bands; using it in \(\bar v\) as well is an approximation: for two equal bands, each of mass \(2^{-2/3}m\), the speed and the rate below would be \(2^{1/3}=1.26\) times higher. Then \(\bar v=1.08\times10^7\) cm/s, \(N_v=2.51\times10^{19}\) cm⁻³ and \(e^{-E_A/kT}=4.37\times10^{-4}\). Hence \(p_1=2.74\times10^{15}\) cm⁻³ and

\[
e=(1.076\times10^{-7}\ \mathrm{cm^3/s})(2.74\times10^{15}\ \mathrm{cm^{-3}})=2.9\times10^8\ \mathrm{s^{-1}},\qquad \tau=3.4\ \mathrm{ns}.
\]

Omitting \(g\) would give 0.85 ns. The unemitted fraction is \(e^{-t/\tau}\), so 99 % emission takes \(\tau\ln100=16\) ns. Nearly complete emission thus takes several times longer than the mean time.

## How many holes are waiting

Let \(N_A\) acceptors be compensated by \(N_D\) donors, all ionized, and write \(N=N_A-N_D\). Neutrality gives \(N^-=p+N_D\), hence \(N^0=N-p\equiv n_0\). The equilibrium law becomes

\[
p(p+N_D)=p_1(N-p)\quad\Rightarrow\quad p=\frac{-(N_D+p_1)+\sqrt{(N_D+p_1)^2+4p_1N}}{2},
\]

where the positive root is the physical one. For \(N_A=2\times10^{17}\) and \(N_D=10^{16}\) cm⁻³, \(p=1.73\times10^{16}\) cm⁻³. Thus \(p/N=0.091\) and \(n_0/N=0.909\): most of the negative charge that a static depletion calculation relies on is still neutralized by bound holes when switching begins.

## The depletion edge during turn-off

Let the body face a lightly doped n-side that supports most of the voltage. By Gauss's law, a junction field \(F_j\) requires a net negative sheet density \(S=\epsilon F_j/q\) in the body. A constant load current density \(J\) charging the junction gives \(\dot S=J/q\). Neglect the small initial value of \(S\), so that \(S=S_1t/t_r\) up to the end of the ramp.

When the depletion edge passes a layer, its free holes leave. Their removal time is about \(\epsilon/(qp\mu_h)=6\) ps for relative permittivity 9.7 and a rough mobility \(\mu_h=50\) cm²/Vs, so it is neglected. The net negative density left behind is initially \(N^--N_D=p\). It rises towards \(N\) as bound holes are emitted and swept out.

Let \(w\) be the depleted width and \(u\) the integral over it of the unemitted fraction. Then

\[
Nw-n_0u=S,\qquad \dot u=\dot w-\frac u\tau .
\]

In the second equation, \(\dot w\) adds fresh layers with unemitted fraction one. Differentiate the first equation and insert the second, using \(N-n_0=p\):

\[
p\dot w=\dot S-\frac{n_0u}{\tau},\qquad
\dot u=\frac{\dot S}{p}-\frac u\tau\left(\frac{n_0}{p}+1\right)=\frac{\dot S}{p}-\frac u\theta,\qquad \theta=\frac{p\tau}{N}.
\]

With \(u(0)=0\),

\[
u=\frac{\dot S\theta}{p}(1-e^{-t/\theta})=\frac{\dot S\tau}{N}(1-e^{-t/\theta}).
\]

Put this into \(w=(S+n_0u)/N\), set \(t=t_r\), and divide by the static width \(w_s=S_1/N\):

\[
R\equiv\frac{w}{w_s}=1+\frac{n_0}{N}\frac{\tau}{t_r}\left(1-e^{-t_r/\theta}\right).
\]

The solution assumes that the edge never retreats. This holds because \(\dot w=(\dot S/p)[1-(n_0/N)(1-e^{-t/\theta})]>0\).

**Slow ramp, \(t_r\gg\theta\).** The exponential drops out:

\[
R\simeq1+\frac{n_0}{N}\frac{\tau}{t_r}.
\]

The leading term is the fully ionized result and the second is its first correction. No further powers of \(1/t_r\) follow; the remainder is exponentially small. Multiplied by \(w_s\), the correction is the static edge speed \(w_s/t_r\) times the delay \(n_0\tau/N\): the edge runs ahead by the distance it covers while the bound charge is late.

Two times must be kept apart. The size of the correction is set by \(n_0\tau/N=3.1\) ns, but the accuracy of the two-term form is set by \(\theta=0.31\) ns. The correction can therefore exceed the leading term while the form is still accurate.

**Fast ramp, \(t_r\ll\theta\).** Use \(1-e^{-x}\simeq x-x^2/2\) with \(x=t_rN/(p\tau)\):

\[
R\simeq1+\frac{n_0}{p}-\frac{n_0Nt_r}{2p^2\tau}
=\frac Np\left(1-\frac{n_0t_r}{2p\tau}\right).
\]

In the abrupt limit only the charge already ionized is available, and the width is \(N/p=11\) times the static one. For the body treated below this is a formal bound, not a regime the model can reach. At \(t_r=\theta/10\) the neutral body would need a hole drift speed \(J/(qp)=1.5\times10^7\) cm/s and an ohmic field of 0.3 MV/cm, so neither instant removal nor zero field would hold.

## Numbers for a body layer

Let the final junction field be 1.5 MV/cm and the body depth 0.8 µm. Then \(S_1=\epsilon F_j/q=8.0\times10^{12}\) cm⁻² and

\[
w_s=\frac{8.04\times10^{12}\ \mathrm{cm^{-2}}}{1.9\times10^{17}\ \mathrm{cm^{-3}}}=0.42\ \mathrm{\mu m}.
\]

- For \(t_r=20\) ns, \(R=1+3.08/20=1.15\) and \(w=0.49\) µm.
- For \(t_r=5\) ns, \(R=1+3.08/5=1.62\) and \(w=0.68\) µm.
- For \(t_r=1\) ns, the two-term form gives 4.08 and the full formula 3.96, so \(w=1.7\) µm.

The last width exceeds the body depth. It signals punch-through in the zero-field model and is not a width the device could have. The threshold is \(R=0.80/0.423=1.89\), reached at \(t_r\simeq3.08/0.89=3.5\) ns.

## What the field changes

The emitted hole leaves a negative ion, whose attraction is weakened on one side by the field \(F\). Along the force, the hole's potential energy is \(-q^2/(4\pi\epsilon r)-qFr\). Its maximum lies at \(r^2=q/(4\pi\epsilon F)\), where the two terms are equal, so the barrier is lowered by

\[
\Delta=2q\sqrt{\frac{qF}{4\pi\epsilon}}=q\sqrt{\frac{qF}{\pi\epsilon}} .
\]

At an angle \(\vartheta\) to the force, replace \(F\) by \(F\cos\vartheta\); in the backward hemisphere, assume no change. Let each direction contribute according to its own barrier. With \(b=\Delta/kT\) and \(s=\sqrt{\cos\vartheta}\), the average enhancement is

\[
\frac{e(F)}{e(0)}=\frac12+\frac12\int_0^1e^{bs}\,2s\,ds
=\frac12+\frac{1+(b-1)e^b}{b^2}.
\]

At 0.1 MV/cm, \(\Delta=0.077\) eV and the rate rises fivefold, giving 0.68 ns. This factor belongs to the escape model chosen, which also omits tunnelling. The hole mean free path, about 3 nm for the mobility used, is shorter than the distance to the barrier top (4 nm at 0.1 MV/cm, 12 nm at 0.01 MV/cm), and Onsager's result for diffusive escape, \(2I_1(b)/b\), gives only 2.6 and 1.1 at these two fields. Along the force the barrier vanishes at 0.67 MV/cm, below the final junction field. The zero-field time thus applies at best in a thin strip at the depletion edge. With the directional average, the rate at the end of the ramp is already 1.5 times higher 16, 24 and 32 nm inside the edge for 20, 5 and 1 ns, and during the 1 ns ramp the ohmic field of the neutral body, 0.009 MV/cm, raises it by a factor 1.4. The random field of neighbouring ions, with a median of 0.009 MV/cm in a freshly depleted layer and 0.03 MV/cm in an emptied one, is of the same size and is left out.

To include this, the body was divided into thin cells and stepped through the ramp. Gauss's law gave the field in each depleted cell, the lowering was capped at \(E_A\), and neutral cells could recapture holes. With all other parameters fixed, the final widths for 20, 5 and 1 ns are 0.45, 0.50 and 0.61 µm. None reaches 0.8 µm. For this cross-section at 300 K, field-assisted emission therefore removes the punch-through predicted at 1 ns, although that width is still 44 % above the static value. The conclusion is not robust. The final field-assisted 1 ns width is 0.92 µm for \(\sigma=10^{-15}\) cm² and 1.2 µm at 233 K. In the cold the edge also overshoots early in the ramp and then retreats: at 233 K it reaches 2.3 µm in the 1 ns ramp, and about 1.1 µm in a 5 ns ramp that ends at 0.73 µm, so the largest width, not the final one, decides punch-through. These cold figures leave out the ohmic field of the neutral body, which is 0.055 MV/cm at 1 ns. An n⁺ source junction would itself deplete about 0.13 µm of the body from the other side, leaving 0.67 µm and moving the zero-field threshold from 3.5 to 5.3 ns. With diffusive escape the 300 K widths are 0.46, 0.53 and 0.70 µm, and the last exceeds that 0.67 µm.

## Small radio-frequency signals

In the neutral part of the body, \(\tau\) is not the response time, because capture also restores equilibrium. Disturb the bound density to \(n_0+\delta\). Neutrality changes both \(p\) and \(N^-\) by \(-\delta\), so to first order

\[
\dot\delta=c(p-\delta)(p+N_D-\delta)-e(n_0+\delta)
\simeq-\left[e+c(2p+N_D)\right]\delta .
\]

The zeroth-order terms cancel by detailed balance. The bracket is \(0.29\times10^9+4.80\times10^9=5.1\times10^9\) s⁻¹, a time of 0.20 ns and a corner frequency of 0.81 GHz. Emission alone would suggest \(1/(2\pi\tau)=47\) MHz. Well above 0.81 GHz the occupation hardly follows the signal. This is a property of the neutral layer, not the cut-off frequency of a transistor.

## Beside a real device

The parameters are rough values for aluminium-doped 4H-SiC. The cross-section \(\sigma\) is especially uncertain. Because \(\tau\propto1/\sigma\), a tenfold change either way moves 3.4 ns to 34 or 0.34 ns. Raising \(E_A\) by 0.02 eV multiplies \(\tau\) by 2.2. Since \(\bar vN_v\propto m\), \(\tau\propto1/m\) as well; a mass of 2.7 free-electron masses would give 1.3 ns. A blocking junction also violates the zero-field assumption; at 1 ns, including the field changes the computed width from 1.7 to 0.61 µm. The ramps require \(J=qS_1/t_r=64\), 258 and 1290 A/cm², and the last is high beside the rough few hundred A/cm² at which such switches carry current. The sharp edge is also an idealization: the Debye length \(\sqrt{\epsilon kT/(q^2p)}\) is 28 nm, not negligible beside the 65 nm zero-field excess at 20 ns and as large as the field-assisted excess of about 30 nm.

Temperature matters as much as ramp time. At fixed \(\sigma\) and \(E_A\), \(\bar vN_v\propto T^2\), and the zero-field \(\tau\) is 52 ns at 233 K but 0.11 ns at 450 K. For this body and \(\sigma=10^{-14}\) cm², instantaneous ionization is a fair approximation at 300 K for 20 ns, where the field-assisted sharp-edge width is about 7 % above static. The excess rises to 31 % for \(\sigma=10^{-15}\) cm² and to nearly 40 % at 233 K, while for \(\sigma=10^{-13}\) cm² even the 5 ns ramp is only 3–4 % above static. The dividing line therefore moves with \(\sigma\). It moves with temperature too: for \(\sigma=10^{-14}\) cm² a 3 ns ramp is only 4 % above static at 400 K and 2 % at 450 K. For \(\sigma\) near \(10^{-14}\) cm² or smaller, ramps of a few nanoseconds near room temperature, or a cold start, call for the rate equation with field-dependent emission included. For a hot junction, or for \(\sigma\) near \(10^{-13}\) cm², the excess found in this model stays below 10 % in the cases quoted.
